# Charged interface defects and the n-type enhancement of solid-phase epitaxy: verification in Python

```python
# Result under test: dopant-enhanced solid-phase epitaxy obeys
#   R = v_doped / v_intrinsic = (1 + x_d) / (1 + x_i),
# x = (negative defects)/(neutral defects) = g exp((EF - E_minus)/kT),
# for dilute, equally mobile interface defects in detailed balance.
# Energies in eV from the conduction edge; densities in cm^-3; kT in eV.
# x_d, x_i: doped and intrinsic ratios; g: degeneracy ratio (1/2 here).
import itertools
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import expit

Q = const.e
K_EV = const.k / const.e
GAP = 0.95            # rough silicon gap near 550 C
MASS_C = 1.1          # density-of-states masses, electron masses, rough
MASS_V = 1.1
EPS_REL = 11.7        # rough static permittivity of silicon
EPS = EPS_REL * const.epsilon_0 / 100.0     # F/cm
DONORS = 1.0e20
T_C = 550.0
T = T_C + const.zero_Celsius
KT = K_EV * T
E_MINUS = -0.10       # model defect level
G_RATIO = 0.5
V_INTRINSIC = 0.1     # nm/s, rough size
LAYER = 100.0         # nm

nodes, weights = np.polynomial.legendre.leggauss(160)
S_GRID = 4.5 * (nodes + 1.0)
S_WEIGHT = 4.5 * weights * S_GRID**2 * 4.0 / np.sqrt(np.pi)


def fermi_half(eta):
    """Normalized Fermi-Dirac integral of order 1/2."""
    return float(np.dot(S_WEIGHT, expit(eta - S_GRID**2)))


def band_density(mass, temp):
    """Effective density of states in cm^-3."""
    arg = 2 * np.pi * mass * const.m_e * const.k * temp / const.h**2
    return 2.0 * arg**1.5 * 1e-6


def carriers(ef, temp=T):
    kt = K_EV * temp
    n = band_density(MASS_C, temp) * fermi_half(ef / kt)
    p = band_density(MASS_V, temp) * fermi_half((-GAP - ef) / kt)
    return n, p


def fermi_level(donors, temp=T, donor_level=None):
    """Neutral-bulk Fermi level; donor_level=None means full ionization."""
    def residual(ef):
        n, p = carriers(ef, temp)
        ionized = donors
        if donor_level is not None:
            boltz = np.exp((ef - donor_level) / (K_EV * temp))
            ionized = donors / (1.0 + 2.0 * boltz)
        return (n - p - ionized) / 1e20
    return brentq(residual, -GAP, 0.4, xtol=1e-13)


def charged_ratio(ef, temp=T):
    return G_RATIO * np.exp((ef - E_MINUS) / (K_EV * temp))


def enhancement(xd, xi, r=1.0):
    return (1.0 + r * xd) / (1.0 + r * xi)


ef_i = fermi_level(0.0)
ef_d = fermi_level(DONORS)
n_i = carriers(ef_i)[0]
n_d = carriers(ef_d)[0]
x_i = charged_ratio(ef_i)
x_d = charged_ratio(ef_d)
R = enhancement(x_d, x_i)

# Carrier integrals against polylogarithm and density-of-states quadrature.
for eta in (-6.0, 0.0, 2.0):
    reference = float(mp.re(-mp.polylog(1.5, -mp.exp(eta))))
    assert abs(fermi_half(eta) / reference - 1) < 1e-8


def states_times_occupation(energy):
    pref = (2 * MASS_C * const.m_e / const.hbar**2)**1.5 / (2 * np.pi**2)
    dos = pref * np.sqrt(energy * Q) * Q * 1e-6
    return dos * expit((ef_d - energy) / KT)


n_direct = quad(states_times_occupation, 0, 3.0, epsrel=1e-9, limit=200)[0]
assert abs(n_direct / n_d - 1) < 1e-6


# Explicit sum over all microstates of four interface sites.
def mean_defects(ef, formation):
    # energy, extra electrons, defect count; two spin states if neutral
    site = [(0.0, 0, 0), (formation, 0, 1), (formation, 0, 1),
            (formation + E_MINUS, 1, 1)]
    total = 0.0
    defects = 0.0
    for config in itertools.product(site, repeat=4):
        energy = sum(c[0] for c in config)
        electrons = sum(c[1] for c in config)
        weight = np.exp(-(energy - electrons * ef) / KT)
        total += weight
        defects += weight * sum(c[2] for c in config)
    return defects / total


def coverage_ratio(ratio, odds):
    return ratio * (1 + odds) / (1 + odds * ratio)


R_sum = mean_defects(ef_d, 1.2) / mean_defects(ef_i, 1.2)
assert abs(R_sum / R - 1) < 1e-5
R_dense = mean_defects(ef_d, 0.2) / mean_defects(ef_i, 0.2)
theta = mean_defects(ef_i, 0.2) / 4
assert abs(R_dense / coverage_ratio(R, theta / (1 - theta)) - 1) < 1e-10
assert R_dense < 0.95 * R


# Growth events counted by the leading eigenvalue of a master equation.
def growth_rate(x, exchange, r=1.0, direct=1.0, one_way=False):
    z = 1e-5          # neutral creation rate / neutral loss rate
    rates = np.zeros((3, 3))     # column = from; empty, neutral, negative
    rates[1, 0] = z
    rates[0, 1] = 1.0
    rates[2, 1] = exchange * x
    rates[1, 2] = exchange
    if one_way:
        rates[0, 2] = 1.0        # loss without matching creation
    else:
        rates[2, 0] = direct * z * x
        rates[0, 2] = direct
    generator = rates - np.diag(rates.sum(axis=0))
    forward = np.array([0.0, 1.0, r])
    backward = forward * np.exp(-0.1 / KT)
    step = 1e-4

    def leading(s):
        count = forward * np.expm1(s) + backward * np.expm1(-s)
        return np.linalg.eigvals(generator + np.diag(count)).real.max()
    return (leading(step) - leading(-step)) / (2 * step)


for exchange in (0.1, 10.0):
    for direct in (0.0, 1.0):
        ratio = (growth_rate(x_d, exchange, direct=direct)
                 / growth_rate(x_i, exchange, direct=direct))
        assert abs(ratio / R - 1) < 3e-4
for r in (0.5, 2.0):
    ratio = growth_rate(x_d, 1.0, r) / growth_rate(x_i, 1.0, r)
    assert abs(ratio / enhancement(x_d, x_i, r) - 1) < 3e-4
R_one_way = (growth_rate(x_d, 1.0, one_way=True)
             / growth_rate(x_i, 1.0, one_way=True))
assert abs(R_one_way - 1) < 3e-4

# Nondegenerate limit at light doping; its failure at heavy doping.
light = 1e18
n_mass_action = light / 2 + np.sqrt(light**2 / 4 + n_i**2)
x_light = charged_ratio(fermi_level(light))
assert abs(x_light / x_i / (n_mass_action / n_i) - 1) < 5e-3
assert x_d / x_i > 1.05 * n_d / n_i
R_boltzmann = enhancement(x_i * n_d / n_i, x_i)

# Doped-side band bending by a smooth negative sheet, not point charges.
SHEET = 5e12          # cm^-2, assumed


def net_positive(psi):
    n, p = carriers(ef_d - psi)
    return DONORS - n + p


target = Q * SHEET**2 / (2 * EPS)


def bending_residual(psi):
    return quad(net_positive, 0, psi, epsrel=1e-8)[0] / target - 1


bending = brentq(bending_residual, 1e-5, 0.5, xtol=1e-10)
slope_rho = (net_positive(1e-4) - net_positive(-1e-4)) / 2e-4
screen = np.sqrt(EPS / (Q * slope_rho))      # cm


def poisson(position, y):                    # position in screening lengths
    return [y[1], Q * screen**2 / EPS * net_positive(y[0])]


def reached(position, y):
    return y[0] - bending


reached.terminal = True
path = solve_ivp(poisson, (0, 40), [1e-4, 1e-4], events=reached,
                 rtol=1e-8, atol=1e-11)
assert len(path.y_events[0]) == 1
field = path.y_events[0][0][1] / screen
assert abs(field / (Q * SHEET / EPS) - 1) < 1e-3
R_bent = enhancement(x_d * np.exp(-bending / KT), x_i)

# Other neglected effects.
DONOR_LEVEL = -0.045  # rough isolated phosphorus level
ef_frozen = fermi_level(DONORS, donor_level=DONOR_LEVEL)
ionized_fraction = (carriers(ef_frozen)[0] - carriers(ef_frozen)[1]) / DONORS
R_frozen = enhancement(charged_ratio(ef_frozen), x_i)
EDGE_DROP = 0.05      # rough lowering of the conduction edge
R_narrow = enhancement(x_d * np.exp(-EDGE_DROP / KT), x_i)
E_PLUS = -GAP + 0.10  # assumed positive/neutral level
plus_d, plus_i = [0.5 * np.exp((E_PLUS - ef) / KT) for ef in (ef_d, ef_i)]
R_plus = (1 + x_d + plus_d) / (1 + x_i + plus_i)
ODDS = 0.01
R_covered = coverage_ratio(R, ODDS)


def ratio_at(celsius):
    temp = celsius + const.zero_Celsius
    return enhancement(charged_ratio(fermi_level(DONORS, temp), temp),
                       charged_ratio(fermi_level(0.0, temp), temp))


print(f"Temperature: {T_C:.0f} C = {T:.2f} K")
print(f"Thermal energy kT: {KT:.5f} eV")
print(f"Silicon gap (rough input): {GAP:.2f} eV")
print(f"Electron, hole DOS masses (rough): {MASS_C}, {MASS_V} m_e")
print(f"Relative permittivity (rough): {EPS_REL}")
print(f"Donor density: {DONORS:.2e} cm^-3")
print(f"Defect level from conduction edge: {E_MINUS:.2f} eV")
print(f"Degeneracy ratio g: {G_RATIO}")
print(f"Conduction-band density Nc: {band_density(MASS_C, T):.4e} cm^-3")
print(f"Intrinsic carrier density: {n_i:.4e} cm^-3")
print(f"Doped electron density: {n_d:.4e} cm^-3")
print(f"Intrinsic Fermi level from conduction edge: {ef_i:.4f} eV")
print(f"Doped Fermi level from conduction edge: {ef_d:.4f} eV")
print(f"Charged/neutral ratio, intrinsic x_i: {x_i:.5f}")
print(f"Charged/neutral ratio, doped x_d: {x_d:.4f}")
print(f"Enhancement R: {R:.4f}")
print(f"R from explicit microstate sum: {R_sum:.4f}")
print(f"Ratio with one-way loss, neutral creation only: {R_one_way:.4f}")
print(f"Intrinsic speed (rough input): {V_INTRINSIC:.2f} nm/s")
print(f"Doped speed: {V_INTRINSIC * R:.4f} nm/s")
print(f"Layer thickness: {LAYER:.0f} nm")
print(f"Regrowth time, intrinsic: {LAYER / V_INTRINSIC:.0f} s")
print(f"Regrowth time, doped: {LAYER / (V_INTRINSIC * R):.0f} s")
print(f"x_d/x_i: {x_d / x_i:.1f}; n/n_i: {n_d / n_i:.1f}")
print(f"R with nondegenerate carriers: {R_boltzmann:.4f}")
print(f"Isolated donor level (rough): {DONOR_LEVEL:.3f} eV")
print(f"Ionized donor fraction with that level: {ionized_fraction:.4f}")
print(f"R with incomplete ionization: {R_frozen:.4f}")
print(f"Conduction-edge lowering (rough): {EDGE_DROP:.2f} eV")
print(f"R with edge lowered, defect level fixed: {R_narrow:.4f}")
print(f"Assumed interface sheet density: {SHEET:.1e} cm^-2")
print(f"Interface band bending: {bending:.4f} eV")
print(f"Screening length: {screen * 1e7:.3f} nm")
print(f"Mean donor spacing: {DONORS**(-1 / 3) * 1e7:.3f} nm")
print(f"R with smooth-sheet bending, doped side only: {R_bent:.4f}")
print(f"R, negative half as mobile: {enhancement(x_d, x_i, 0.5):.4f}")
print(f"R, negative twice as mobile: {enhancement(x_d, x_i, 2.0):.4f}")
print(f"Assumed positive-state level: {E_PLUS:.2f} eV")
print(f"R with positive state included: {R_plus:.4f}")
print(f"Assumed intrinsic defect odds per site: {ODDS}")
print(f"R with finite coverage: {R_covered:.4f}")
print(f"R at 500 C, same gap and level: {ratio_at(500.0):.4f}")
print(f"R at 600 C, same gap and level: {ratio_at(600.0):.4f}")
print("OK")
```

Output:

```
Temperature: 550 C = 823.15 K
Thermal energy kT: 0.07093 eV
Silicon gap (rough input): 0.95 eV
Electron, hole DOS masses (rough): 1.1, 1.1 m_e
Relative permittivity (rough): 11.7
Donor density: 1.00e+20 cm^-3
Defect level from conduction edge: -0.10 eV
Degeneracy ratio g: 0.5
Conduction-band density Nc: 1.3158e+20 cm^-3
Intrinsic carrier density: 1.6248e+17 cm^-3
Doped electron density: 1.0000e+20 cm^-3
Intrinsic Fermi level from conduction edge: -0.4750 eV
Doped Fermi level from conduction edge: -0.0006 eV
Charged/neutral ratio, intrinsic x_i: 0.00253
Charged/neutral ratio, doped x_d: 2.0301
Enhancement R: 3.0224
R from explicit microstate sum: 3.0224
Ratio with one-way loss, neutral creation only: 1.0000
Intrinsic speed (rough input): 0.10 nm/s
Doped speed: 0.3022 nm/s
Layer thickness: 100 nm
Regrowth time, intrinsic: 1000 s
Regrowth time, doped: 331 s
x_d/x_i: 802.6; n/n_i: 615.5
R with nondegenerate carriers: 2.5503
Isolated donor level (rough): -0.045 eV
Ionized donor fraction with that level: 0.4237
R with incomplete ionization: 1.7340
Conduction-edge lowering (rough): 0.05 eV
R with edge lowered, defect level fixed: 1.9981
Assumed interface sheet density: 5.0e+12 cm^-2
Interface band bending: 0.0649 eV
Screening length: 0.761 nm
Mean donor spacing: 2.154 nm
R with smooth-sheet bending, doped side only: 1.8089
R, negative half as mobile: 2.0125
R, negative twice as mobile: 5.0346
Assumed positive-state level: -0.85 eV
R with positive state included: 3.0148
Assumed intrinsic defect odds per site: 0.01
R with finite coverage: 2.9631
R at 500 C, same gap and level: 3.5008
R at 600 C, same gap and level: 2.6672
OK
```
